**Flicker noise from trapped oxide charge: brute-force response against the correlated formula**

The program tests $S_{I_d}/I_d^2=(g_m/I_d)^2S_{V_{fb}}(1+s\alpha\mu C_{ox}I_d/g_m)^2$ with $S_{V_{fb}}=q^2kT\lambda N_t/(WLC_{ox}^2f)$. Here $I_d$ is the drain current, $g_m$ the transconductance at fixed trapped charge, $\mu$ the mobility, $C_{ox}$ the oxide capacitance per area, $\alpha$ the scattering coefficient, $\lambda$ the tunnelling decay length, $N_t$ the trap density per volume and energy, $W$ and $L$ the gate width and length, and $f$ the frequency; $s$ is $+1$ for acceptor and $-1$ for donor traps. It solves the nonlinear Poisson equation with explicit trapped sheets and asserts that the current change agrees with the derived one for both trap types and for an acceptor sheet 2 nm deep. The largest difference is $1.2\times10^{-5}$ of the summed magnitudes of the number and mobility terms. Further assertions cover the area average in a resistor network, the spectrum of one trap from its rate matrix, the $1/f$ sum over traps and its low-frequency end, the decay length from a bound state, and the assembled current spectrum for acceptors. The output shows $X=\alpha\mu C_{ox}I_d/g_m$ rising from 0.035 in weak inversion to 0.933 at the highest bias, where the acceptor factor $(1+X)^2$ multiplies the number-fluctuation noise by 3.74. It also lists estimates of neglected effects, among them the smaller flat-band shift from traps deeper in the oxide. With $\alpha$ held the same at every depth, this lowers the noise from acceptor traps at 10 Hz by 31% at the lowest bias and 17% at the highest. Coulomb scattering weakens with the distance of the trap from the channel, which the estimate leaves out; this lowers the acceptor noise further, most strongly at high bias, where the reduction can then exceed that at low bias.

## Numerical check

```python
"""
Result under test: flicker noise of a MOS transistor at small drain bias,
  S_Id/Id^2 = (gm/Id)^2 * S_Vfb * (1 + s*alpha*mu*Cox*Id/gm)^2
  S_Vfb     = q^2 * kT * lam * Nt / (W*L*Cox^2*f)      (one-sided spectra)
Id drain current, gm = dId/dVg at fixed trapped charge, mu mobility,
Cox oxide capacitance per area, W and L gate width and length, f frequency,
alpha = d(1/mu)/d(charge per area in charged centres) at fixed carrier density,
s = +1 for acceptor traps, -1 for donor traps, lam tunnelling decay length,
Nt traps per volume and energy. SI units inside; energies of traps in eV.
Silicon/SiO2 material values are rough typical ones.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded, expm, eigh_tridiagonal
from scipy.special import ai_zeros

q, k_B, hbar, m_e = const.e, const.k, const.hbar, const.m_e
temperature = 300.0
v_thermal = k_B * temperature / q            # volts, also kT in eV
width, length = 20e-6, 2e-6
area = width * length
drain_bias = 0.010
t_ox = 10e-9
eps_ox, eps_si = 3.9 * const.epsilon_0, 11.7 * const.epsilon_0
c_ox = eps_ox / t_ox
doping, n_intrinsic = 1e23, 1e16             # m^-3
mu_low, n_rough = 0.060, 1e17                # m^2/Vs, m^-2
alpha_0, n_screen = 5e3, 5e16                # Vs/C, m^-2
fixed_centres = 1e15                         # charged centres, m^-2
trap_density = 1e23                          # m^-3 eV^-1
tau_0 = 1e-10                                # s
barrier, mass_ox = 3.1, 0.4                  # eV, electron masses
freq = 10.0                                  # Hz
access_resistance = 50.0                     # ohm

# ---- Tunnelling decay length, tested on a bound state of a finite well ----
def decay_length(height_ev):
    return hbar / (2 * np.sqrt(2 * mass_ox * m_e * height_ev * q))

lam = decay_length(barrier)
step = 0.01                                  # nm
x_well = np.arange(-400, 401) * step
kinetic = hbar**2 / (2 * mass_ox * m_e) / q * 1e18 / step**2
wall = 3.5
potential = np.where(np.abs(x_well) < 1.0, 0.0, wall)
energy, state = eigh_tridiagonal(2 * kinetic + potential,
                                 -kinetic * np.ones(len(x_well) - 1),
                                 select='i', select_range=(0, 0))
tail = (x_well > 1.5) & (x_well < 2.5)
slope = np.polyfit(x_well[tail], np.log(state[tail, 0]**2), 1)[0]
assert abs(-1e-9 / slope / decay_length(wall - energy[0]) - 1) < 2e-3

# ---- Local conductance changes average over the gate area ----
def network_conductance(sheet):
    nx, ny = sheet.shape
    matrix, source = np.zeros((nx * ny, nx * ny)), np.zeros(nx * ny)
    for i in range(nx):
        for j in range(ny):
            a = i * ny + j
            for i2, j2 in ((i + 1, j), (i, j + 1)):
                if i2 < nx and j2 < ny:
                    b = i2 * ny + j2
                    g = 0.5 * (sheet[i, j] + sheet[i2, j2])
                    matrix[a, a] += g
                    matrix[b, b] += g
                    matrix[a, b] -= g
                    matrix[b, a] -= g
            if i == 0:
                matrix[a, a] += 2 * sheet[i, j]
                source[a] += 2 * sheet[i, j]
            if i == nx - 1:
                matrix[a, a] += 2 * sheet[i, j]
    volts = np.linalg.solve(matrix, source)
    return np.sum(2 * sheet[0] * (1 - volts[:ny]))

pattern = np.random.default_rng(3).random((12, 8))
pattern[3:6, 2:4] += 5.0
small = 1e-3
g_plus = network_conductance(1 + small * pattern)
g_minus = network_conductance(1 - small * pattern)
g_zero = network_conductance(np.ones_like(pattern))
network_change = (g_plus - g_minus) / (2 * small * g_zero)
assert abs(network_change / pattern.mean() - 1) < 1e-4

# ---- Spectrum of one trap from its two-state rate matrix ----
capture, emission = 3.0, 7.0                 # s^-1
rates = np.array([[-capture, capture], [emission, -emission]])
filled = capture / (capture + emission)
tau = 1 / (capture + emission)
for omega in (2.0, 15.0):
    integral = quad(lambda t: filled * (expm(rates * t)[1, 1] - filled),
                    0, 30 * tau, weight='cos', wvar=omega, limit=200)[0]
    lorentzian = 4 * filled * (1 - filled) * tau / (1 + (omega * tau)**2)
    assert abs(4 * integral / lorentzian - 1) < 1e-5

# ---- Sum over trap energies and depths ----
reduced_energy = np.linspace(-30, 30, 301)
depths = np.linspace(0, t_ox, 2001)
occupation = 1 / (1 + np.exp(reduced_energy))

def trap_spectrum(f, depth_weight=1.0):
    """Spectrum of trapped number per gate area; capture time fixed in energy."""
    times = tau_0 * occupation[:, None] * np.exp(depths / lam)[None, :]
    lorentz = times / (1 + (2 * np.pi * f * times)**2)
    over_depth = trapezoid(lorentz * depth_weight, depths, axis=1)
    weight = 4 * occupation * (1 - occupation)
    return trap_density * v_thermal * trapezoid(weight * over_depth,
                                                reduced_energy)

for f in (0.1, 10.0, 1e4):
    assert abs(trap_spectrum(f) / (trap_density * v_thermal * lam / f) - 1) < 1e-4
# With no traps beyond a depth, the 1/f law is halved at the slowest trap's rate
z_last = 1.5e-9
f_slow = 1 / (2 * np.pi * tau_0 * np.exp(z_last / lam))
def depth_term(z):
    t = tau_0 * np.exp(z / lam)
    return t / (1 + (2 * np.pi * f_slow * t)**2)
z_cut = np.linspace(0, z_last, 20001)
assert abs(trapezoid(depth_term(z_cut), z_cut) / (lam / (4 * f_slow)) - 0.5) < 1e-4

# ---- Nonlinear Poisson equation through oxide and silicon ----
ox_step = 0.25e-9
n_ox = int(round(t_ox / ox_step))
si_edges = 0.03e-9 * 1.02**np.arange(270)
edges = np.concatenate([np.full(n_ox, ox_step), si_edges])
position = np.concatenate([[0], np.cumsum(edges)]) - t_ox
in_silicon = np.arange(len(edges)) >= n_ox
link = np.where(in_silicon, eps_si, eps_ox) / edges
volume = np.zeros(len(edges) + 1)
volume[:-1] += 0.5 * edges * in_silicon
volume[1:] += 0.5 * edges * in_silicon
electrons_bulk = n_intrinsic**2 / doping

def poisson(gate_drive, trapped=0.0, depth_steps=0):
    """Potential and electron density; gate_drive = Vg minus trap-free Vfb."""
    phi = np.where(position < 0, -gate_drive * position / t_ox, 0.0)
    sheet = np.zeros_like(phi)
    sheet[n_ox - depth_steps] = -q * trapped
    for _ in range(600):
        n = electrons_bulk * np.exp(phi / v_thermal)
        p = doping * np.exp(-phi / v_thermal)
        charge = q * volume * (p - n - doping + electrons_bulk) + sheet
        flux = link * np.diff(phi)
        residual = np.diff(flux) + charge[1:-1]
        band = np.zeros((3, len(phi) - 2))
        band[0, 1:] = -link[1:-1]
        band[2, :-1] = -link[1:-1]
        band[1] = link[1:] + link[:-1] + (q * volume * (n + p) / v_thermal)[1:-1]
        change = solve_banded((1, 1), band, residual)
        size = np.max(np.abs(change)) / v_thermal
        phi[1:-1] += change * (np.log1p(size) / size if size > 1e-12 else 1.0)
        if size < 1e-7:
            return phi, electrons_bulk * np.exp(phi / v_thermal)
    raise RuntimeError("Poisson iteration did not converge")

def alpha_of(carriers):
    return alpha_0 / (1 + carriers / n_screen)

def mobility(carriers, centres):
    lattice = (1 + carriers / n_rough) / mu_low
    return 1 / (lattice + alpha_of(carriers) * q * centres)

def current(gate_drive, trapped=0.0, sign=1, depth_steps=0):
    density = poisson(gate_drive, trapped, depth_steps)[1]
    carriers = np.sum(volume * density)
    mu = mobility(carriers, fixed_centres + sign * trapped)
    return width / length * mu * q * carriers * drain_bias

# ---- Bias sweep: brute-force response against the derived one ----
s_vfb = q**2 * v_thermal * lam * trap_density / (area * c_ox**2 * freq)
dv, dt, buried = 5e-4, 1e13, 8
w_buried = 1 - buried * ox_step / t_ox
rows, worst = [], 0.0
for drive in (1.1, 1.5, 2.0, 3.0):
    phi, density = poisson(drive)
    carriers = np.sum(volume * density)
    u = phi[n_ox] / v_thermal
    first_integral = np.sqrt(2 * eps_si * q * v_thermal *
                             (doping * (np.exp(-u) + u - 1)
                              + electrons_bulk * (np.exp(u) - u - 1)))
    total_charge = link[0] * (phi[0] - phi[1])
    assert abs(total_charge / first_integral - 1) < 0.01
    mu = mobility(carriers, fixed_centres)
    i_d = current(drive)
    g_m = (current(drive + dv) - current(drive - dv)) / (2 * dv)
    x = alpha_of(carriers) * mu * c_ox * i_d / g_m
    for sign, steps, weight in ((1, 0, 1.0), (-1, 0, 1.0), (1, buried, w_buried)):
        brute = (current(drive, dt, sign, steps)
                 - current(drive, -dt, sign, steps)) / (2 * dt)
        derived_terms = -g_m * q / c_ox * np.array([weight, sign * x])
        error = abs(brute - derived_terms.sum()) / np.abs(derived_terms).sum()
        worst = max(worst, error)
        assert error < 5e-4
        if sign == 1 and steps == 0:
            # full spectrum: brute-force step per electron, summed over traps
            s_brute = (brute / area)**2 * area * trap_spectrum(freq)
    s_rel = (g_m / i_d)**2 * s_vfb * (1 + x)**2
    assert abs(s_brute / i_d**2 / s_rel - 1) < 2e-3
    rows.append((drive, carriers, mu, i_d, g_m, x, s_rel, alpha_of(carriers)))
table = np.array(rows)
assert np.all(np.diff(table[:, 5]) > 0) and table[0, 5] < 0.1

# ---- Effects left out, at the highest bias (last row) unless stated ----
_, n_top, mu_top, i_top, g_top, x_top, s_top, _ = table[-1]
x_weak = table[0, 5]
depth_w = 1 - depths / t_ox
def depth_ratio(xx):
    return trap_spectrum(freq, ((depth_w + xx) / (1 + xx))**2) / trap_spectrum(freq)
z_sampled = lam * np.log(1 / (2 * np.pi * freq * tau_0))
ox_drop = phi[0] - phi[n_ox]
ox_field = ox_drop / t_ox
assert ox_drop < barrier
exponent = quad(lambda z: 1 / decay_length(barrier - ox_drop * z), 0, 1)[0] * t_ox
n_2d = 2 * 0.19 * m_e * k_B * temperature / (np.pi * hbar**2)
fermi = np.log(np.expm1(n_top / n_2d))
field_si = (total_charge - 0.5 * q * n_top) / eps_si
e_sub = -ai_zeros(1)[0][0] * (hbar**2 / (2 * 0.92 * m_e))**(1/3) * (q * field_si)**(2/3)
z_quantum = 2 * e_sub / (3 * q * field_si)
z_classical = np.sum(volume * density * position) / n_top
extra_ox = (z_quantum - z_classical) * eps_ox / eps_si
r_channel = drain_bias / i_top
ratio_v = drain_bias / v_thermal
weak_excess = ratio_v / (1 - np.exp(-ratio_v)) - 1
variance_decade = trap_density * v_thermal * lam * np.log(10) * area
corner = s_top * i_top**2 * freq / (4 * k_B * temperature / r_channel)

print("INPUTS (rough typical Si/SiO2 values)")
print(f"T = {temperature:.0f} K, kT = {v_thermal*1e3:.2f} meV")
print(f"W = {width*1e6:.0f} um, L = {length*1e6:.0f} um, Vd = {drain_bias*1e3:.0f} mV")
print(f"oxide thickness = {t_ox*1e9:.0f} nm, Cox = {c_ox*1e2:.3f} uF/cm2")
print(f"acceptor doping = {doping*1e-6:.1e} cm^-3, ni = {n_intrinsic*1e-6:.1e} cm^-3")
print(f"relative permittivity: oxide {eps_ox/const.epsilon_0:.1f}, Si {eps_si/const.epsilon_0:.1f}")
print(f"lattice mobility = {mu_low*1e4:.0f} cm2/Vs /(1+N/{n_rough*1e-4:.0e} cm^-2)")
print(f"alpha = {alpha_0:.0f} Vs/C /(1+N/{n_screen*1e-4:.0e} cm^-2)")
print(f"fixed charged centres = {fixed_centres*1e-4:.1e} cm^-2")
print(f"Nt = {trap_density*1e-6:.1e} cm^-3 eV^-1, tau0 = {tau_0:.1e} s")
print(f"barrier = {barrier} eV, oxide mass = {mass_ox} m_e")
print(f"decay length lambda = {lam*1e9:.4f} nm")
print(f"frequency f = {freq:.0f} Hz")
print("BIAS SWEEP (V = Vg-Vfb; X = alpha mu Cox Id/gm)")
print("V (V) | N (cm^-2) | mu (cm2/Vs) | alpha (Vs/C)")
for r in rows:
    print(f"{r[0]:.1f} | {r[1]*1e-4:.3e} | {r[2]*1e4:.1f} | {r[7]:.0f}")
print("V (V) | Id (uA) | gm (uS) | Id/gm (V) | X (no unit)")
for r in rows:
    print(f"{r[0]:.1f} | {r[3]*1e6:.4g} | {r[4]*1e6:.4g} | {r[3]/r[4]:.4f} | {r[5]:.4f}")
print("V (V) | S_Id/Id^2 (1/Hz) | number only (1/Hz) | sqrt(S_Vg) (uV/rtHz)")
for r in rows:
    print(f"{r[0]:.1f} | {r[6]:.3e} | {r[6]/(1+r[5])**2:.3e} | {np.sqrt(s_vfb)*(1+r[5])*1e6:.3f}")
print(f"S_Vfb at f = {s_vfb:.3e} V^2/Hz")
print(f"sqrt(S_Vfb) at f = {np.sqrt(s_vfb)*1e6:.3f} uV/rtHz")
print(f"Vfb step per electron = {q/(area*c_ox)*1e6:.3f} uV")
print(f"top bias: Id drop per electron = {g_top/i_top*q/(area*c_ox)*(1+x_top)*1e6:.3f} ppm")
print(f"top bias: (1+X)^2 = {(1+x_top)**2:.3f}, donor (1-X)^2 = {(1-x_top)**2:.4f}")
print(f"largest response error, brute force vs formula = {worst:.1e}")
print("NEGLECTED EFFECTS (top bias unless stated)")
print(f"trap depth sampled at f = {z_sampled*1e9:.2f} nm")
print(f"noise ratio with depth weight on Vfb only, alpha constant: weak {depth_ratio(x_weak):.3f}, top {depth_ratio(x_top):.3f}")
print(f"oxide field = {ox_field*1e-8:.2f} MV/cm (breakdown roughly 10)")
print(f"log10 of tunnelling factor through oxide = {-exponent/np.log(10):.1f}")
print(f"Fermi level above lowest subband if it held all electrons = {fermi:.2f} kT")
print(f"quantum shift of channel = {extra_ox*1e9:.3f} nm of oxide")
print(f"channel charge variation by Vd = {c_ox*drain_bias/(q*n_top)*100:.2f} %")
print(f"weak inversion: linear law overstates Id by {weak_excess*100:.1f} %")
print(f"channel resistance = {r_channel:.0f} ohm, assumed access = {access_resistance:.0f} ohm")
print(f"trapped-number variance per decade of f = {variance_decade:.1f}")
print(f"flicker = thermal noise at {corner:.0f} Hz")
print("every check passed")
```

Output:

```
INPUTS (rough typical Si/SiO2 values)
T = 300 K, kT = 25.85 meV
W = 20 um, L = 2 um, Vd = 10 mV
oxide thickness = 10 nm, Cox = 0.345 uF/cm2
acceptor doping = 1.0e+17 cm^-3, ni = 1.0e+10 cm^-3
relative permittivity: oxide 3.9, Si 11.7
lattice mobility = 600 cm2/Vs /(1+N/1e+13 cm^-2)
alpha = 5000 Vs/C /(1+N/5e+12 cm^-2)
fixed charged centres = 1.0e+11 cm^-2
Nt = 1.0e+17 cm^-3 eV^-1, tau0 = 1.0e-10 s
barrier = 3.1 eV, oxide mass = 0.4 m_e
decay length lambda = 0.0876 nm
frequency f = 10 Hz
BIAS SWEEP (V = Vg-Vfb; X = alpha mu Cox Id/gm)
V (V) | N (cm^-2) | mu (cm2/Vs) | alpha (Vs/C)
1.1 | 4.057e+07 | 572.5 | 5000
1.5 | 2.220e+11 | 561.7 | 4787
2.0 | 1.167e+12 | 519.2 | 4054
3.0 | 3.230e+12 | 443.7 | 3038
V (V) | Id (uA) | gm (uS) | Id/gm (V) | X (no unit)
1.1 | 0.0003721 | 0.01061 | 0.0351 | 0.0347
1.5 | 1.998 | 14.16 | 0.1411 | 0.1310
2.0 | 9.704 | 15.12 | 0.6418 | 0.4665
3.0 | 22.96 | 11.45 | 2.0045 | 0.9330
V (V) | S_Id/Id^2 (1/Hz) | number only (1/Hz) | sqrt(S_Vg) (uV/rtHz)
1.1 | 1.062e-09 | 9.918e-10 | 1.143
1.5 | 7.839e-11 | 6.128e-11 | 1.249
2.0 | 6.367e-12 | 2.961e-12 | 1.619
3.0 | 1.134e-12 | 3.035e-13 | 2.135
S_Vfb at f = 1.219e-12 V^2/Hz
sqrt(S_Vfb) at f = 1.104 uV/rtHz
Vfb step per electron = 1.160 uV
top bias: Id drop per electron = 1.119 ppm
top bias: (1+X)^2 = 3.737, donor (1-X)^2 = 0.0045
largest response error, brute force vs formula = 1.2e-05
NEGLECTED EFFECTS (top bias unless stated)
trap depth sampled at f = 1.66 nm
noise ratio with depth weight on Vfb only, alpha constant: weak 0.692, top 0.828
oxide field = 2.00 MV/cm (breakdown roughly 10)
log10 of tunnelling factor through oxide = -40.4
Fermi level above lowest subband if it held all electrons = 0.18 kT
quantum shift of channel = 0.199 nm of oxide
channel charge variation by Vd = 0.67 %
weak inversion: linear law overstates Id by 20.6 %
channel resistance = 436 ohm, assumed access = 50 ohm
trapped-number variance per decade of f = 20.9
flicker = thermal noise at 157 Hz
every check passed
```
